**Four spin levels of a phosphorus donor in silicon**

The program tests the levels $E_{uu},E_{dd}=A/4\pm(\gamma_e-\gamma_n)B/2$ and $E_\pm=-A/4\pm W/2$, where $W=\sqrt{X^2+A^2}$, $X=(\gamma_e+\gamma_n)B$ and $\tan\theta=A/X$. Here $A$ is the hyperfine constant, $B$ the magnetic field, and $\gamma_e$ and $\gamma_n$ the positive electron and nuclear gyromagnetic ratios, with energies divided by $h$. It diagonalizes the $4\times4$ matrix built from spin operators and asserts agreement with the formulas for the energies, eigenvectors, singlet weights, transition intervals and transverse-drive factors. It also asserts the zero-field limit, the time-dependent transfer between product states, the high-field expansion and the crossing field of the upper two levels. For rough silicon parameters the output gives $\theta=40.1^\circ$ at 5 mT and $0.161^\circ$ at 1.5 T, with a crossing at 3.43 T. At 1.5 T the weak mixing still makes the nuclear drive 3.285 and 1.285 times that of a bare nucleus for the lower and upper pairs. The closing estimates of neglected effects use rough inputs and are printed as sizes, not asserted as results. The tunnel rate among them is not a realistic size: it assumes a triangular barrier without the attraction of the donor ion, which lowers the barrier, and so it is too low by orders of magnitude.

## Check in Python

```python
"""Phosphorus donor in silicon: electron spin S=1/2, nuclear spin I=1/2.
H/h = fe*Sz - fn*Iz + A*S.I, fe = gamma_e*B, fn = gamma_n*B (all in MHz).
Result under test, with X = fe+fn, W = sqrt(X^2+A^2), tan(theta) = A/X:
  E(uu) = A/4+(fe-fn)/2,  E(dd) = A/4-(fe-fn)/2,  E(+-) = -A/4 +- W/2,
  |+> = cos(theta/2)|ud> + sin(theta/2)|du>, and |-> orthogonal to it.
First letter: electron spin; second letter: nuclear spin (u up, d down).
Numerical side: diagonalization of the 4x4 matrix built from spin operators.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([1, -1]).astype(complex) / 2
one = np.eye(2)
Sx, Sy, Sz = [np.kron(s, one) for s in (sx, sy, sz)]
Ix, Iy, Iz = [np.kron(one, s) for s in (sx, sy, sz)]
singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)


def hamiltonian(fe, fn, A):
    return fe * Sz - fn * Iz + A * (Sx @ Ix + Sy @ Iy + Sz @ Iz)


def diagonalize(fe, fn, A):
    """Energies and vectors in the order uu, +, -, dd (needs fe > 0)."""
    values, vectors = np.linalg.eigh(hamiltonian(fe, fn, A))
    total = np.real(np.diag(vectors.conj().T @ (Sz + Iz) @ vectors))
    uu, dd = int(np.argmax(total)), int(np.argmin(total))
    minus, plus = [k for k in range(4) if k not in (uu, dd)]
    order = [uu, plus, minus, dd]
    return values[order], vectors[:, order]


def formula_levels(fe, fn, A):
    W = np.hypot(fe + fn, A)
    return np.array([A/4 + (fe-fn)/2, -A/4 + W/2,
                     -A/4 - W/2, A/4 - (fe-fn)/2])


def mean(operator, state):
    return np.real(state.conj() @ operator @ state)


# Rough typical inputs for phosphorus in silicon
g_factor = 2.00
gamma_n = 17.2       # MHz/T
A = 118.0            # MHz
B_high, B_low = 1.5, 0.005   # T
gamma_e = g_factor * const.value('Bohr magneton') / const.h / 1e6
micro_ev = const.h * 1e6 / const.e * 1e6   # micro-eV per MHz

# Levels, angle, vectors and transition rules, on donor and generic cases
cases = [(gamma_e*B, gamma_n*B, A) for B in (0.0005, 0.005, 0.1, 1.5, 6.0)]
cases += [(50.0, 30.0, 70.0), (200.0, 90.0, 15.0)]
for fe, fn, a in cases:
    H = hamiltonian(fe, fn, a)
    assert np.allclose(H @ (Sz + Iz), (Sz + Iz) @ H, atol=1e-9)
    E, V = diagonalize(fe, fn, a)
    assert np.allclose(E, formula_levels(fe, fn, a), rtol=0, atol=1e-7)
    th = np.arctan2(a, fe + fn)
    plus, minus = V[:, 1], V[:, 2]
    polar = mean(Sz - Iz, plus)
    coherence = mean(2 * (Sx @ Ix + Sy @ Iy), plus)
    assert abs(coherence / polar - a / (fe + fn)) < 1e-9 * (1 + a/(fe+fn))
    expected_plus = np.array([0, np.cos(th/2), np.sin(th/2), 0])
    expected_minus = np.array([0, -np.sin(th/2), np.cos(th/2), 0])
    assert abs(abs(expected_plus @ plus) - 1) < 1e-10
    assert abs(abs(expected_minus @ minus) - 1) < 1e-10
    assert abs(abs(singlet @ plus)**2 - (1 - np.sin(th))/2) < 1e-10
    assert abs(abs(singlet @ minus)**2 - (1 + np.sin(th))/2) < 1e-10
    assert abs((E[0] - E[2]) - (E[1] - E[3]) - a) < 1e-7
    assert abs((E[0] - E[1]) + (E[3] - E[2]) - a) < 1e-7
    # transverse drive relative to the bare nuclear element fn/2
    drive = fe * Sx - fn * Ix
    low = abs(V[:, 3].conj() @ drive @ minus) / (fn/2)
    up = abs(V[:, 0].conj() @ drive @ plus) / (fn/2)
    assert abs(low - (np.cos(th/2) + fe/fn*np.sin(th/2))) < 1e-7
    assert abs(up - abs(np.cos(th/2) - fe/fn*np.sin(th/2))) < 1e-7

# Zero field: singlet below a threefold triplet
zero = np.linalg.eigvalsh(hamiltonian(0, 0, A))
assert np.allclose(zero, [-3*A/4, A/4, A/4, A/4], atol=1e-9)

# Time evolution from ud: transfer to du
fe, fn = gamma_e * B_low, gamma_n * B_low
theta_low = np.arctan2(A, fe + fn)
W_low = np.hypot(A, fe + fn)
for t in np.linspace(0, 1.3 / W_low, 9):   # microseconds
    U = expm(-2j * np.pi * hamiltonian(fe, fn, A) * t)
    transfer = np.sin(theta_low)**2 * np.sin(np.pi * W_low * t)**2
    assert abs(abs(U[2, 1])**2 - transfer) < 1e-9

# Crossing of the two upper levels, located from sorted eigenvalues


def upper_gap(B):
    v = np.linalg.eigvalsh(hamiltonian(gamma_e*B, gamma_n*B, A))
    return v[3] - v[2]


found = minimize_scalar(upper_gap, bounds=(2, 5), method='bounded',
                        options={'xatol': 1e-9})
B_cross = A * (gamma_e - gamma_n) / (2 * gamma_e * gamma_n)
assert abs(found.x - B_cross) < 1e-5 and found.fun < 1e-3

# High-field expansion of the lower nuclear transition
E, V = diagonalize(gamma_e*B_high, gamma_n*B_high, A)
X = (gamma_e + gamma_n) * B_high
second_order = A**2 / (4*X)
expansion = A/2 + gamma_n*B_high + second_order
assert abs(E[3] - E[2] - expansion) < A**4/(8*X**3) + 1e-8

print(f"g factor (rough input): {g_factor:.2f}")
print(f"gamma_e: {gamma_e:.1f} MHz/T")
print(f"gamma_n (rough input): {gamma_n:.1f} MHz/T")
print(f"A (rough input): {A:.1f} MHz = {A*micro_ev:.3f} micro-eV")
print(f"zero-field singlet: {zero[0]:.2f} MHz, triplet: {zero[3]:.2f} MHz")
for B in (B_low, B_high):
    fe, fn = gamma_e*B, gamma_n*B
    E, V = diagonalize(fe, fn, A)
    th = np.arctan2(A, fe + fn)
    print(f"--- B = {B:.3f} T")
    print(f"fe: {fe:.3f} MHz, fn: {fn:.3f} MHz, sum X: {fe+fn:.3f} MHz")
    print(f"W: {np.hypot(fe+fn, A):.3f} MHz")
    print(f"tan theta: {A/(fe+fn):.6f}, theta: {np.degrees(th):.4f} deg")
    for name, energy in zip(("uu", "+", "-", "dd"), E):
        print(f"E({name}): {energy:.3f} MHz = {energy*micro_ev:.4f} micro-eV")
    print(f"minor product weight sin^2(theta/2): {np.sin(th/2)**2:.3e}")
    print(f"singlet weight in +: {abs(singlet @ V[:, 1])**2:.5f}, "
          f"in -: {abs(singlet @ V[:, 2])**2:.5f}")
    print(f"electron lines uu to -: {E[0]-E[2]:.3f} MHz, "
          f"+ to dd: {E[1]-E[3]:.3f} MHz")
    print(f"nuclear intervals E(uu)-E(+): {E[0]-E[1]:.3f} MHz, "
          f"E(dd)-E(-): {E[3]-E[2]:.3f} MHz")
    drive = gamma_e * Sx - gamma_n * Ix
    low = abs(V[:, 3].conj() @ drive @ V[:, 2]) / (gamma_n/2)
    up = abs(V[:, 0].conj() @ drive @ V[:, 1]) / (gamma_n/2)
    print(f"nuclear drive factor lower pair: {low:.3f}, upper pair: {up:.3f}")
print("--- further results")
print(f"largest ud to du transfer at {B_low:.3f} T: "
      f"{np.sin(theta_low)**2:.4f}")
print(f"time of first largest transfer: {1e3/(2*W_low):.3f} ns")
print(f"upper-level crossing field: {B_cross:.4f} T")
print(f"A^2/(4X) at {B_high} T: {second_order:.4f} MHz")

# Sizes of neglected effects at the high field; inputs are rough
print(f"--- neglected effects at {B_high} T (rough inputs)")
fe, fn = gamma_e*B_high, gamma_n*B_high
E, V = diagonalize(fe, fn, A)
field_si29, delta_g, fraction_A = 0.25e-3, 1e-3, 0.05
changes = [
    (f"Si-29 field {field_si29*1e3:.2f} mT", gamma_e*field_si29, 0.0),
    (f"g shift {delta_g:.3f}", fe*delta_g/g_factor, 0.0),
    (f"A change {100*fraction_A:.0f} percent", 0.0, A*fraction_A)]
for label, d_fe, d_A in changes:
    E2, _ = diagonalize(fe + d_fe, fn, A + d_A)
    d_electron = (E2[0]-E2[2]) - (E[0]-E[2])
    d_nuclear = (E2[3]-E2[2]) - (E[3]-E[2])
    print(f"{label}: uu to - shift {d_electron:.3f} MHz, "
          f"dd to - shift {d_nuclear:.2e} MHz")
temperature = 0.1    # K
thermal = const.k * temperature / const.h / 1e6   # MHz
weights = np.exp(-(E - E.min()) / thermal)
weights /= weights.sum()
print(f"kT/h at {temperature} K: {thermal:.1f} MHz")
print("populations uu, +, -, dd: " + ", ".join(f"{p:.3e}" for p in weights))
radius, mass, gap = 2e-9, 0.19*const.m_e, 12e-3*const.e
# mean of r^2 for a hydrogen-like envelope; x^2+y^2 has 2/3 of it
r2 = quad(lambda r: 4*r**4*np.exp(-2*r), 0, 40)[0] * radius**2
diamagnetic = const.e**2 * B_high**2 * (2*r2/3) / (8*mass)
print(f"envelope radius: {radius*1e9:.1f} nm, light mass: "
      f"{mass/const.m_e:.2f} m_e, orbital gap: {gap/const.e*1e3:.0f} meV")
print(f"diamagnetic energy: {diamagnetic/const.e*1e6:.2f} micro-eV, "
      f"over orbital gap: {diamagnetic/gap:.1e}")
print(f"orbital gap over kT: {gap/(const.k*temperature):.0f}")
gate_field, binding = 5e5, 45e-3*const.e   # V/m, J
width = binding / (const.e*gate_field)
exponent = quad(lambda x: 2*np.sqrt(2*mass*max(
    binding*(1-x), 0.0))/const.hbar*width, 0, 1)[0]
rate = binding/const.h * np.exp(-exponent)
print(f"gate field: {gate_field/1e8:.3f} MV/cm, binding: "
      f"{binding/const.e*1e3:.0f} meV, barrier width: {width*1e9:.0f} nm")
print(f"tunnel exponent: {exponent:.1f}, triangular-barrier rate: {rate:.0e} per s")
print("all assertions hold")
```

It prints:

```
g factor (rough input): 2.00
gamma_e: 27992.5 MHz/T
gamma_n (rough input): 17.2 MHz/T
A (rough input): 118.0 MHz = 0.488 micro-eV
zero-field singlet: -88.50 MHz, triplet: 29.50 MHz
--- B = 0.005 T
fe: 139.962 MHz, fn: 0.086 MHz, sum X: 140.048 MHz
W: 183.133 MHz
tan theta: 0.842566, theta: 40.1163 deg
E(uu): 99.438 MHz = 0.4112 micro-eV
E(+): 62.066 MHz = 0.2567 micro-eV
E(-): -121.066 MHz = -0.5007 micro-eV
E(dd): -40.438 MHz = -0.1672 micro-eV
minor product weight sin^2(theta/2): 1.176e-01
singlet weight in +: 0.17783, in -: 0.82217
electron lines uu to -: 220.505 MHz, + to dd: 102.505 MHz
nuclear intervals E(uu)-E(+): 37.372 MHz, E(dd)-E(-): 80.628 MHz
nuclear drive factor lower pair: 559.119, upper pair: 557.241
--- B = 1.500 T
fe: 41988.735 MHz, fn: 25.800 MHz, sum X: 42014.535 MHz
W: 42014.700 MHz
tan theta: 0.002809, theta: 0.1609 deg
E(uu): 21010.967 MHz = 86.8944 micro-eV
E(+): 20977.850 MHz = 86.7574 micro-eV
E(-): -21036.850 MHz = -87.0014 micro-eV
E(dd): -20951.967 MHz = -86.6504 micro-eV
minor product weight sin^2(theta/2): 1.972e-06
singlet weight in +: 0.49860, in -: 0.50140
electron lines uu to -: 42047.818 MHz, + to dd: 41929.818 MHz
nuclear intervals E(uu)-E(+): 33.117 MHz, E(dd)-E(-): 84.883 MHz
nuclear drive factor lower pair: 3.285, upper pair: 1.285
--- further results
largest ud to du transfer at 0.005 T: 0.4152
time of first largest transfer: 2.730 ns
upper-level crossing field: 3.4281 T
A^2/(4X) at 1.5 T: 0.0829 MHz
--- neglected effects at 1.5 T (rough inputs)
Si-29 field 0.25 mT: uu to - shift 6.998 MHz, dd to - shift -1.38e-05 MHz
g shift 0.001: uu to - shift 20.994 MHz, dd to - shift -4.14e-05 MHz
A change 5 percent: uu to - shift 2.958 MHz, dd to - shift 2.96e+00 MHz
kT/h at 0.1 K: 2083.7 MHz
populations uu, +, -, dd: 8.785e-10, 8.926e-10, 5.102e-01, 4.898e-01
envelope radius: 2.0 nm, light mass: 0.19 m_e, orbital gap: 12 meV
diamagnetic energy: 2.08 micro-eV, over orbital gap: 1.7e-04
orbital gap over kT: 1393
gate field: 0.005 MV/cm, binding: 45 meV, barrier width: 90 nm
tunnel exponent: 56.8, triangular-barrier rate: 2e-12 per s
all assertions hold
```
